# Threading dislocation density after thick growth with quadratic annihilation: a numerical check

```python
"""
Result under test: threading dislocations that vanish by pair reactions,
    d(rho)/dh = -K rho^2,   obey   rho(h) = rho0 / (1 + K rho0 h).
rho : threading dislocations per area of growth surface
h   : film thickness
K   : annihilation length (coefficient of the rate law)
Microscopic meaning: K = 2 r g f, with capture radius r, mean relative
sideways slope g of two lines, and reacting fraction f of encounters.
Internal unit of length: micrometre.  1 per um^2 = 1e8 per cm^2.
"""
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.spatial import cKDTree

PER_CM2 = 1.0e8                  # converts um^-2 to cm^-2
rho0 = 1.0e10 / PER_CM2          # um^-2
K = 1.0e-5 * 1.0e4               # cm to um
thickness = 5.0                  # um


def density(h, start=rho0, length=K):
    return start / (1.0 + length * start * h)


# ---- closed form against numerical integration of the rate equation ----
heights = np.array([0.1, 0.5, 1.0, 2.5, 5.0])
ode = solve_ivp(lambda h, y: -K * y**2, (0.0, thickness), [rho0],
                t_eval=heights, method="DOP853", rtol=1e-10, atol=1e-12)
assert ode.success
assert np.allclose(ode.y[0], density(heights), rtol=1e-7)
final = density(thickness)
limit = 1.0 / (K * thickness)
assert abs(ode.y[0, -1] * PER_CM2 / 2.0e8 - 1.0) < 0.025

# ---- thickness needed for a target density, against quadrature ----
target = 1.0e7 / PER_CM2
needed = (1.0 / target - 1.0 / rho0) / K
# logarithmic variable keeps the integrand smooth over three decades
needed_quad = quad(lambda u: np.exp(-u) / K, np.log(target),
                   np.log(rho0))[0]
assert abs(needed_quad / needed - 1.0) < 1e-8

# ---- mean relative sideways slope of two lines inclined at 45 degrees ----
g_random = quad(lambda a: np.hypot(1.0 - np.cos(a), np.sin(a)),
                0.0, 2.0 * np.pi)[0] / (2.0 * np.pi)
assert abs(g_random - 4.0 / np.pi) < 1e-8
four = np.array([[1, 0], [0, 1], [-1, 0], [0, -1]], dtype=float)
g_four = np.mean(np.linalg.norm(four[:, None] - four[None, :], axis=2))

BOX = 16.0                       # um, side of the periodic surface


def simulate(seed, radius, signed, four_azimuths):
    """Move surface points of straight lines; annihilate captured pairs.
    Returns densities at half and at full thickness."""
    rng = np.random.default_rng(seed)
    count = 2 * int(round(rho0 * BOX**2 / 2))
    pos = rng.random((count, 2)) * BOX
    if four_azimuths:
        slope = four[rng.integers(0, 4, count)]
    else:
        angle = rng.random(count) * 2.0 * np.pi
        slope = np.column_stack((np.cos(angle), np.sin(angle)))
    sign = np.where(np.arange(count) % 2 == 0, 1, -1)
    steps = 2 * int(np.ceil(thickness / (0.25 * radius) / 2))
    dh = thickness / steps
    record = []
    for step in range(steps + 1):
        tree = cKDTree(pos, boxsize=BOX)
        pairs = tree.query_pairs(radius, output_type="ndarray")
        if signed and len(pairs):
            pairs = pairs[sign[pairs[:, 0]] != sign[pairs[:, 1]]]
        if len(pairs):
            gap = pos[pairs[:, 0]] - pos[pairs[:, 1]]
            gap -= BOX * np.round(gap / BOX)
            order = np.argsort(np.sum(gap**2, axis=1))
            alive = np.ones(len(pos), dtype=bool)
            for i, j in pairs[order].tolist():
                if alive[i] and alive[j]:
                    alive[i] = alive[j] = False
            pos, slope, sign = pos[alive], slope[alive], sign[alive]
        if step in (steps // 2, steps):
            record.append(len(pos) / BOX**2)
        pos = (pos + dh * slope) % BOX
        pos[pos >= BOX] = 0.0
    return record


def average(radius, signed, four_azimuths):
    runs = np.array([simulate(seed, radius, signed, four_azimuths)
                     for seed in (11, 22, 33)])
    return runs.mean(axis=0), runs.std(axis=0, ddof=1) / np.sqrt(len(runs))


# Every encounter annihilates: test of the quadratic law and of K = 2 r g f.
# Tolerance: counting noise of some per cent, finite steps, crowded start.
r_plain = K / (2.0 * g_random)
plain, plain_err = average(r_plain, False, False)
assert abs(plain[0] / density(thickness / 2) - 1.0) < 0.15
assert abs(plain[1] / final - 1.0) < 0.15

# Only opposite signs annihilate: measured, no outcome imposed.
# The radii assume f = 1/2, which holds only while the signs stay well mixed.
# Three runs leave the ratios to the closed form uncertain by about 0.1.
r_signed = K / g_random
r_signed_four = K / g_four
signed, signed_err = average(r_signed, True, False)
signed4, signed4_err = average(r_signed_four, True, True)
excess = np.sqrt(rho0) / thickness

# ---- cooling: glide of existing lines relaxes the thermal strain ----
expansion_difference = 3.0e-6    # 1/K, rough, GaAs minus Si
mobile_interval = 250.0          # K, rough range in which lines still glide
b_edge = 0.2e-3                  # um, rough in-plane edge component
strain = expansion_difference * mobile_interval
cool_factor = np.exp(-2.0 * K * strain / b_edge)
glide = (1.0 / cool_factor - 1.0) / (K * final)
# Integrate density and relaxed strain along the glide distance of a line
# that survives. Keeping the same K assumes well-mixed signs and glide
# directions unrelated to the earlier sideways motion.
cool = solve_ivp(lambda s, y: [-K * y[0]**2, 0.5 * b_edge * y[0]],
                 (0.0, glide), [final, 0.0], rtol=1e-10, atol=1e-14)
assert cool.success
assert abs(cool.y[1, -1] / strain - 1.0) < 1e-6
assert abs(cool.y[0, -1] / (final * cool_factor) - 1.0) < 1e-6


def show(label, value, unit):
    print(f"{label}: {value} {unit}".rstrip())


def cm2(value):
    return f"{value * PER_CM2:.3e}"


show("initial density", cm2(rho0), "cm^-2")
show("annihilation length K", f"{K * 1e3:.1f}", "nm")
show("film thickness", f"{thickness:.1f}", "um")
show("K rho0 h", f"{K * rho0 * thickness:.2f}", "")
show("reduction factor", f"{rho0 / final:.2f}", "")
for h, value in zip(heights, ode.y[0]):
    show(f"density at {h:.1f} um, integrated", cm2(value), "cm^-2")
show("final density, closed form", cm2(final), "cm^-2")
show("limit 1/(K h)", cm2(limit), "cm^-2")
show("limit above closed form", f"{100 * (limit / final - 1):.2f}", "%")
show("final density if rho0 is 10 times smaller",
     cm2(density(thickness, start=rho0 / 10)), "cm^-2")
show("final density if rho0 is 10 times larger",
     cm2(density(thickness, start=rho0 * 10)), "cm^-2")
show("final density if K is halved",
     cm2(density(thickness, length=K / 2)), "cm^-2")
show("final density if K is doubled",
     cm2(density(thickness, length=K * 2)), "cm^-2")
show("target density", cm2(target), "cm^-2")
show("thickness needed for target", f"{needed:.1f}", "um")
show("initial mean spacing", f"{1e3 / np.sqrt(rho0):.0f}", "nm")
show("final mean spacing", f"{1e3 / np.sqrt(final):.0f}", "nm")
show("mean relative slope, random azimuths", f"{g_random:.4f}", "")
show("mean relative slope, four azimuths", f"{g_four:.4f}", "")
show("simulated surface side", f"{BOX:.0f}", "um")
show("runs per simulated case", 3, "")
show("capture radius, all pairs react", f"{r_plain * 1e3:.1f}", "nm")
show("simulated density at 2.5 um, all react", cm2(plain[0]), "cm^-2")
show("simulated density at 5 um, all react", cm2(plain[1]), "cm^-2")
show("  standard error", cm2(plain_err[1]), "cm^-2")
show("capture radius, signed, random azimuths",
     f"{r_signed * 1e3:.1f}", "nm")
show("simulated density at 5 um, signed", cm2(signed[1]), "cm^-2")
show("  standard error", cm2(signed_err[1]), "cm^-2")
show("  ratio to closed form", f"{signed[1] / final:.2f}", "")
show("capture radius, signed, four azimuths",
     f"{r_signed_four * 1e3:.1f}", "nm")
show("simulated density at 5 um, signed, four azimuths",
     cm2(signed4[1]), "cm^-2")
show("  standard error", cm2(signed4_err[1]), "cm^-2")
show("  ratio to closed form", f"{signed4[1] / final:.2f}", "")
show("random sign excess sqrt(rho0)/h", cm2(excess), "cm^-2")
show("rough expansion difference", f"{expansion_difference:.1e}", "1/K")
show("rough mobile cooling interval", f"{mobile_interval:.0f}", "K")
show("rough in-plane edge component b", f"{b_edge * 1e3:.1f}", "nm")
show("thermal strain in that interval", f"{strain:.2e}", "")
show("glide distance for full relaxation", f"{glide:.2f}", "um")
show("density factor from cooling glide", f"{cool_factor:.3f}", "")
show("density after cooling glide", cm2(final * cool_factor), "cm^-2")
print("done: every assertion held")
```

Printed output:

```
initial density: 1.000e+10 cm^-2
annihilation length K: 100.0 nm
film thickness: 5.0 um
K rho0 h: 50.00
reduction factor: 51.00
density at 0.1 um, integrated: 5.000e+09 cm^-2
density at 0.5 um, integrated: 1.667e+09 cm^-2
density at 1.0 um, integrated: 9.091e+08 cm^-2
density at 2.5 um, integrated: 3.846e+08 cm^-2
density at 5.0 um, integrated: 1.961e+08 cm^-2
final density, closed form: 1.961e+08 cm^-2
limit 1/(K h): 2.000e+08 cm^-2
limit above closed form: 2.00 %
final density if rho0 is 10 times smaller: 1.667e+08 cm^-2
final density if rho0 is 10 times larger: 1.996e+08 cm^-2
final density if K is halved: 3.846e+08 cm^-2
final density if K is doubled: 9.901e+07 cm^-2
target density: 1.000e+07 cm^-2
thickness needed for target: 99.9 um
initial mean spacing: 100 nm
final mean spacing: 714 nm
mean relative slope, random azimuths: 1.2732
mean relative slope, four azimuths: 1.2071
simulated surface side: 16 um
runs per simulated case: 3
capture radius, all pairs react: 39.3 nm
simulated density at 2.5 um, all react: 3.674e+08 cm^-2
simulated density at 5 um, all react: 1.922e+08 cm^-2
  standard error: 4.350e+06 cm^-2
capture radius, signed, random azimuths: 78.5 nm
simulated density at 5 um, signed: 2.458e+08 cm^-2
  standard error: 8.394e+06 cm^-2
  ratio to closed form: 1.25
capture radius, signed, four azimuths: 82.8 nm
simulated density at 5 um, signed, four azimuths: 2.768e+08 cm^-2
  standard error: 7.498e+06 cm^-2
  ratio to closed form: 1.41
random sign excess sqrt(rho0)/h: 2.000e+08 cm^-2
rough expansion difference: 3.0e-06 1/K
rough mobile cooling interval: 250 K
rough in-plane edge component b: 0.2 nm
thermal strain in that interval: 7.50e-04
glide distance for full relaxation: 5.70 um
density factor from cooling glide: 0.472
density after cooling glide: 9.262e+07 cm^-2
done: every assertion held
```
